# Corner growth with exponential waiting times: limit shape and simulated clusters: test program

```python
"""Corner growth: a cell waits an Exp(1) time after its left and lower neighbours
are filled. G(m,n) = filling time of cell (m,n). Result under test:
G(m,n) ~ (sqrt(m)+sqrt(n))^2 for large m,n, so the cluster at time t has the
macroscopic boundary sqrt(x)+sqrt(y)=sqrt(t).
rho = parameter of the stationary model, whose horizontal boundary weights are
Exp(1-rho) and vertical boundary weights Exp(rho). Lengths in cells, times in
mean waits, unless another unit is printed. Grids are indexed [sample, row, column]."""
import numpy as np
import sympy as sp
from scipy import constants, integrate, optimize, stats

rng = np.random.default_rng(20240611)


def limit_time(x, y):
    return (np.sqrt(x) + np.sqrt(y)) ** 2


def next_row(previous, waits):
    """Solve g[i] = max(g[i-1], previous[i]) + waits[i] along a row."""
    total = np.cumsum(waits, axis=-1)
    return total + np.maximum.accumulate(previous - total + waits, axis=-1)


def fill_times(waits):
    """Overwrite the waits by the filling times."""
    row = np.zeros_like(waits[:, 0])
    for j in range(waits.shape[1]):
        row = next_row(row, waits[:, j])
        waits[:, j] = row
    return waits


def corner_time(m, n, samples):
    row = np.zeros((samples, m))
    for _ in range(n):
        row = next_row(row, rng.exponential(size=(samples, m)))
    return row[:, -1]


# The recursion solver against the plain double loop
small = rng.exponential(size=(1, 7, 9))
plain = np.zeros((8, 10))
for j in range(7):
    for i in range(9):
        plain[j + 1, i + 1] = max(plain[j, i + 1], plain[j + 1, i]) + small[0, j, i]
assert np.allclose(fill_times(small.copy())[0], plain[1:, 1:])

# Product law of the outgoing increments, by integrating their joint transform
rho0, a, b, c = 0.35, 0.7, 0.4, 0.9


def transform_density(v, h):
    low = min(h, v)
    weight = rho0 * (1 - rho0) * np.exp(-(1 - rho0) * h - rho0 * v)
    return weight * np.exp(-a * (h - low) - b * (v - low) - c * low)


part1 = integrate.dblquad(transform_density, 0, 60, 0, lambda h: h)[0]
part2 = integrate.dblquad(transform_density, 0, 60, lambda h: h, 100)[0]
wait_factor = integrate.quad(lambda w: np.exp(-(1 + a + b) * w), 0, np.inf)[0]
joint = (part1 + part2) * wait_factor
product = (1 - rho0) / (1 - rho0 + a) * rho0 / (rho0 + b) / (1 + c)
assert abs(joint - product) < 1e-6
print(f"joint transform of increments, integrated: {joint:.6f}")
print(f"joint transform of increments, product law: {product:.6f}")

# Minimum over rho of the stationary mean
for x, y in ((1, 1), (4, 1), (2, 7)):
    best = optimize.minimize_scalar(lambda r: x / (1 - r) + y / r,
                                    bounds=(1e-6, 1 - 1e-6), method="bounded",
                                    options={"xatol": 1e-10})
    assert abs(best.fun - limit_time(x, y)) < 1e-7
    assert abs(best.x - np.sqrt(y) / (np.sqrt(x) + np.sqrt(y))) < 1e-5

# Loss when the path stays on the horizontal axis up to s = x-u^2
rx, ry, u = sp.symbols("rx ry u", positive=True)
rho_star = ry / (rx + ry)
loss = (rx + ry) ** 2 - (rx**2 - u**2) / (1 - rho_star) - (u + ry) ** 2
assert sp.simplify(loss - ry / rx * (rx - u) ** 2) == 0

# Chernoff bounds for a sum of k unit exponentials
for k in (10, 100):
    for e in (0.1, 0.4):
        assert stats.gamma.sf(k * (1 + e), k) <= np.exp(-k * (e - np.log(1 + e)))
        assert stats.gamma.cdf(k * (1 - e), k) <= np.exp(-k * (-e - np.log(1 - e)))


# Stationary model: mean, independence on the right side, exit point
def stationary(n, rho, samples=150):
    w = rng.exponential(size=(samples, n + 1, n + 1))
    w[:, 0, 1:] /= 1 - rho
    w[:, 1:, 0] /= rho
    w[:, 0, 0] = 0
    g = fill_times(w)
    exits = []
    for grid in g:
        i = j = n
        while i > 0 and j > 0:
            if grid[j, i - 1] > grid[j - 1, i]:
                i -= 1
            else:
                j -= 1
        exits.append((i - j) / n)
    return g[:, -1, -1].copy(), np.diff(g[:, :, -1], axis=1), np.array(exits)


size, rho = 320, 0.6
final, steps, exits = stationary(size, rho)
mean_law = size / (1 - rho) + size / rho
exit_law = 1 - ((1 - rho) / rho) ** 2
neighbour_corr = np.corrcoef(steps[:, :-1].ravel(), steps[:, 1:].ravel())[0, 1]
assert abs(final.mean() / mean_law - 1) < 0.01
assert abs(steps.mean() * rho - 1) < 0.03
assert abs(steps.var() * rho**2 - 1) < 0.06
assert abs(neighbour_corr) < 0.025
assert abs(exits.mean() - exit_law) < 0.07
print(f"stationary model: size {size} cells, rho {rho}")
print(f"  mean time simulated {final.mean():.1f}, formula {mean_law:.1f} mean waits")
print(f"  correlation of neighbouring vertical steps: {neighbour_corr:.4f}")
print(f"  mean exit point / size: {exits.mean():.3f}, formula {exit_law:.3f}")
exit_small = np.abs(stationary(40, 0.5)[2]).mean()
exit_large = np.abs(stationary(320, 0.5)[2]).mean()
assert exit_large < 0.75 * exit_small
print(f"  rho 0.5, mean |exit|/size: {exit_small:.3f} (40), {exit_large:.3f} (320)")

# Mean of G(2,2) by quadrature: first wait + larger of two waits + last wait
larger = integrate.quad(lambda s: 1 - (1 - np.exp(-s)) ** 2, 0, np.inf)[0]
mean22 = 2 + larger
assert mean22 < limit_time(2, 2) * 4 / 8 * 2
print(f"mean G(2,2): {mean22:.3f}, upper bound {limit_time(2, 2):.3f} mean waits")

# Convergence of the filling time, from below, on two rays
for cases in (((100, 100, 400), (400, 400, 100), (1600, 1600, 20)),
              ((100, 25, 400), (400, 100, 100), (1600, 400, 40))):
    deficits = []
    for m, n, samples in cases:
        mean = corner_time(m, n, samples).mean()
        deficits.append(1 - mean / limit_time(m, n))
        print(f"G({m},{n}): mean {mean:.1f}, limit law {limit_time(m, n):.1f}, "
              f"deficit {100 * deficits[-1]:.2f} %")
    assert deficits[0] > deficits[1] > deficits[2] > 0
    assert deficits[2] < 0.02

# Simulated clusters at two times
t_short, t_long, clusters, box = 100, 400, 60, 520
g = fill_times(rng.exponential(size=(clusters, box, box)))
rows = np.arange(1, box + 1)
areas, excess, distance = {}, {}, {}
for t in (t_short, t_long):
    filled = g <= t
    lengths = filled.sum(axis=2)
    areas[t] = lengths.sum(axis=1)
    law = np.where(rows <= t, (np.sqrt(t) - np.sqrt(rows)) ** 2, 0)
    distance[t] = np.abs(lengths.mean(axis=0) - law).max() / t
    excess[t] = areas[t].mean() / (t**2 / 6) - 1
    print(f"t={t}: mean area {areas[t].mean():.0f}, t^2/6 = {t**2 / 6:.0f} cells, "
          f"excess {100 * excess[t]:.1f} %")
    print(f"  largest row-length deviation / t: {distance[t]:.4f}")
assert distance[t_long] < 0.7 * distance[t_short]
assert 0 < excess[t_long] < 0.6 * excess[t_short] and excess[t_long] < 0.15
print(f"clusters averaged: {clusters}; row lengths at t={t_long}:")
for r in (25, 100, 225):
    print(f"  row {r}: mean {lengths[:, r - 1].mean():.1f}, "
          f"spread {lengths[:, r - 1].std(ddof=1):.1f}, law {law[r - 1]:.1f} cells")
diagonal = (np.diagonal(g, axis1=1, axis2=2) <= t_long).sum(axis=1)
assert abs(diagonal.mean() / (t_long / 4) - 1) < 0.1

# Available cells and exposure of cells with exactly one open side, in a t x t square
sub = g[:, :t_long, :t_long]
left, below = np.zeros_like(sub), np.zeros_like(sub)
left[:, :, 1:] = sub[:, :, :-1]
below[:, 1:, :] = sub[:, :-1, :]
available = ((sub > t_long) & (left <= t_long) & (below <= t_long)).sum() / clusters
exposure = np.abs(np.minimum(left, t_long) - np.minimum(below, t_long)).sum() / clusters
exposure_law = 5 * t_long**2 / 3
assert abs(available / (t_long / 3) - 1) < 0.12
assert abs(exposure / exposure_law - 1) < 0.05
print(f"available cells: mean {available:.1f}, t/3 = {t_long / 3:.1f}")
print(f"one-side exposure: {exposure:.0f}, 5t^2/3 = {exposure_law:.0f} cell waits")
del g, sub, left, below, filled


# Event-by-event growth, without the recursion
def kinetic_area(t, width=200):
    height, clock = np.zeros(width, dtype=int), 0.0
    is_open = np.ones(width, dtype=bool)
    while True:
        is_open[1:] = height[:-1] > height[1:]
        choices = np.flatnonzero(is_open)
        clock += rng.exponential() / len(choices)
        if clock > t:
            return height.sum()
        height[choices[rng.integers(len(choices))]] += 1


kinetic = np.array([kinetic_area(t_short) for _ in range(40)])
error = np.sqrt(kinetic.var(ddof=1) / 40 + areas[t_short].var(ddof=1) / clusters)
assert abs(kinetic.mean() - areas[t_short].mean()) < 4 * error
print(f"event-by-event area, t={t_short}: {kinetic.mean():.0f} cells; "
      f"standard error of difference {error:.0f}")

# Fixed unit waits give a straight boundary
fixed = fill_times(np.ones((1, 420, 420)))[0]
fixed_lengths = (fixed <= t_long).sum(axis=1)
assert np.abs(fixed_lengths[:t_long] - (t_long - rows[:t_long])).max() <= 1
print(f"fixed unit waits, t={t_long}: area {fixed_lengths.sum()} cells")

# Etching example; all material parameters are rough or assumed model values
cell, rate, duration, temperature = 0.4, 10.0, 40.0, 300.0
step_barrier, pit_barrier, activation = 0.40, 0.80, 0.50
t = rate * duration
assert t == t_long
kt = constants.k * temperature / constants.e
events = exposure_law * np.exp(-step_barrier / kt)
pits = t**3 * np.exp(-pit_barrier / kt)
needed = kt * np.log(exposure_law)
warmer = np.exp(activation / kt * (1 - temperature / (temperature + 1))) - 1
assert events < 1 and pits < 1 and needed < step_barrier
print(f"cell {cell} nm, kink rate {rate} 1/s, time {duration} s, T {temperature} K")
print(f"kT = {kt:.5f} eV; scaled time t = {t:.0f}")
print(f"limit law: edge reach {t * cell:.1f} nm; etched area {t**2 / 6 * cell**2:.0f} nm^2")
print(f"diagonal depth per axis: law {t / 4 * cell:.1f} nm, "
      f"simulated {diagonal.mean() * cell:.1f} nm")
print(f"cluster-to-cluster spread of that depth: {diagonal.std(ddof=1) * cell:.2f} nm")
print(f"assumed extra barriers: step {step_barrier} eV, terrace {pit_barrier} eV")
print(f"expected straight-step events: {events:.3f}")
print(f"upper bound on expected terrace pits: {pits:.1e}")
print(f"step barrier for one expected event: {needed:.3f} eV")
print(f"assumed activation energy {activation} eV: depth change per +1 K "
      f"{100 * warmer:.1f} %")
print("done: every assertion held")
```

Printed output:

```
joint transform of increments, integrated: 0.118259
joint transform of increments, product law: 0.118259
stationary model: size 320 cells, rho 0.6
  mean time simulated 1334.3, formula 1333.3 mean waits
  correlation of neighbouring vertical steps: -0.0027
  mean exit point / size: 0.558, formula 0.556
  rho 0.5, mean |exit|/size: 0.400 (40), 0.248 (320)
mean G(2,2): 3.500, upper bound 8.000 mean waits
G(100,100): mean 379.8, limit law 400.0, deficit 5.05 %
G(400,400): mean 1568.9, limit law 1600.0, deficit 1.94 %
G(1600,1600): mean 6354.3, limit law 6400.0, deficit 0.71 %
G(100,25): mean 207.6, limit law 225.0, deficit 7.73 %
G(400,100): mean 870.7, limit law 900.0, deficit 3.26 %
G(1600,400): mean 3551.4, limit law 3600.0, deficit 1.35 %
t=100: mean area 2121, t^2/6 = 1667 cells, excess 27.3 %
  largest row-length deviation / t: 0.1980
t=400: mean area 29412, t^2/6 = 26667 cells, excess 10.3 %
  largest row-length deviation / t: 0.1037
clusters averaged: 60; row lengths at t=400:
  row 25: mean 241.8, spread 9.1, law 225.0 cells
  row 100: mean 109.7, spread 5.5, law 100.0 cells
  row 225: mean 30.8, spread 2.7, law 25.0 cells
available cells: mean 140.6, t/3 = 133.3
one-side exposure: 261173, 5t^2/3 = 266667 cell waits
event-by-event area, t=100: 2105 cells; standard error of difference 26
fixed unit waits, t=400: area 80200 cells
cell 0.4 nm, kink rate 10.0 1/s, time 40.0 s, T 300.0 K
kT = 0.02585 eV; scaled time t = 400
limit law: edge reach 160.0 nm; etched area 4267 nm^2
diagonal depth per axis: law 40.0 nm, simulated 41.8 nm
cluster-to-cluster spread of that depth: 1.06 nm
assumed extra barriers: step 0.4 eV, terrace 0.8 eV
expected straight-step events: 0.051
upper bound on expected terrace pits: 2.3e-06
step barrier for one expected event: 0.323 eV
assumed activation energy 0.5 eV: depth change per +1 K 6.6 %
done: every assertion held
```
